**Relativistic s–p separation and the balance between diamond and fcc lead**

The program tests the relation d(E_dia − E_fcc)/dΔ = n_dia − n_fcc, where E_dia and E_fcc are relaxed energies per atom, Δ = ε_p − ε_s is the atomic separation and n is the number of electrons per atom promoted from s to p. It computes Δ for lead and germanium from LDA atoms with Schrödinger and Dirac kinematics, then uses lead's values in a nearest-neighbour tight-binding model with pair repulsion proportional to d^(−p), where d is the bond length. It asserts that the Dirac solver reproduces one-electron levels, that zone-centre bands match closed forms, that the sp³ bond-orbital energy bounds the diamond band energy from above, and that promotion numbers match finite differences. It also asserts that the integrated promotion difference reproduces the directly computed energy shift within 3%. The output shows that relativity widens Δ in lead by 0.095 hartree and, for p = 4.6, moves the balance towards fcc by 0.034 hartree per atom. At that exponent diamond still remains slightly lower. The order changes from diamond to fcc for p between about 4.79 and 5.49, a window that belongs to this model and is not a measured property of lead.

## Check in Python

```python
# Result under test: widening the s-p separation D = e_p - e_s from lead's
# nonrelativistic to its relativistic value moves the energy balance from
# diamond towards fcc for four s,p electrons per atom, because n_dia > n_fcc in
#     d(E_dia - E_fcc)/dD = n_dia - n_fcc,
# where n is the number of electrons promoted from s to p relative to s2 p2.
# D for lead is computed from LDA atoms, with Schroedinger and Dirac kinematics.
# Solid: hopping = eta/d^2 (hartree, d in bohr), pair repulsion ~ d^(-p).
# f(x) = band energy relative to s2 p2 atoms in units of t = 1/d^2, x = D/t.
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants, fine_structure
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LIGHT = 1.0 / fine_structure

# ---------- free atoms: radial Gaussian basis on a logarithmic grid ----------
log_r = np.linspace(np.log(1e-7), np.log(60.0), 1700)
step = log_r[1] - log_r[0]
r = np.exp(log_r)
weight = r * step
zeta = 0.015 * 2.15 ** np.arange(32)
NB = len(zeta)


def make_channel(l, kappa):
    """Large functions g, kinetically balanced small functions, S and T."""
    g = r ** (l + 1) * np.exp(-zeta[:, None] * r ** 2)
    g /= np.sqrt((g ** 2 * weight).sum(axis=1))[:, None]
    small = ((l + 1 + kappa) / r - 2 * zeta[:, None] * r) * g
    overlap = (g * weight) @ g.T
    kinetic = 0.5 * (small * weight) @ small.T
    return g, small, overlap, kinetic


def solve_channel(channel, potential, relativistic, count):
    g, small, overlap, kinetic = channel
    v_large = (g * (weight * potential)) @ g.T
    if not relativistic:
        e, c = eigh(v_large + kinetic, overlap)
        return e[:count], (c[:, :count].T @ g) ** 2
    v_small = (small * (weight * potential)) @ small.T
    zero = np.zeros((NB, NB))
    h = np.block([[v_large, kinetic],
                  [kinetic, v_small / (4 * LIGHT ** 2) - kinetic]])
    m = np.block([[overlap, zero], [zero, kinetic / (2 * LIGHT ** 2)]])
    e, c = eigh(h, m)
    c = c[:, NB:NB + count]          # states above the negative continuum
    large_part = c[:NB].T @ g
    small_part = c[NB:].T @ small / (2 * LIGHT)
    return e[NB:NB + count], large_part ** 2 + small_part ** 2


channels = {}
for l in range(4):
    channels[(l, -l - 1)] = make_channel(l, -l - 1)
    if l > 0:
        channels[(l, l)] = make_channel(l, l)

# Dirac solver against the closed formula for a one-electron ion
Z_TEST = 82
for l, kappa, index, n in [(0, -1, 1, 2), (1, 1, 0, 2), (1, -2, 0, 2)]:
    found = solve_channel(channels[(l, kappa)], -Z_TEST / r, True, 3)[0][index]
    gamma = np.sqrt(kappa ** 2 - (Z_TEST / LIGHT) ** 2)
    ratio = Z_TEST / LIGHT / (n - abs(kappa) + gamma)
    formula = LIGHT ** 2 * (1 / np.sqrt(1 + ratio ** 2) - 1)
    assert abs(found / formula - 1) < 1e-3, (kappa, found, formula)


def lda_atom(charge, shells, relativistic):
    """Valence s level and list of valence p levels (j = 1/2, 3/2 if Dirac)."""
    tasks = []
    for l, occupations in shells.items():
        occ = np.array(occupations, float)
        if relativistic and l > 0:
            tasks.append((l, l, occ * l / (2 * l + 1)))
            tasks.append((l, -l - 1, occ * (l + 1) / (2 * l + 1)))
        else:
            tasks.append((l, -l - 1, occ))
    screen = (1 + charge ** (1 / 3) * r) ** 2
    potential = -(1 + (charge - 1) / screen) / r
    previous = None
    for _ in range(300):
        density = np.zeros_like(r)
        valence = []
        for l, kappa, occ in tasks:
            e, orbitals = solve_channel(channels[(l, kappa)], potential,
                                        relativistic, len(occ))
            density += occ @ orbitals
            if l < 2:
                valence.append(e[-1])
        valence = np.array(valence)
        if previous is not None and np.abs(valence - previous).max() < 1e-7:
            return valence[0], valence[1:]
        previous = valence
        inner = cumulative_trapezoid(density * r, dx=step, initial=0) / r
        outside = cumulative_trapezoid(density, dx=step, initial=0)
        hartree = inner + outside[-1] - outside
        rho = np.maximum(density / (4 * np.pi * r ** 2), 1e-30)
        v_xc = np.ravel(libxc.eval_xc("lda,vwn", rho)[1][0])
        updated = -charge / r + hartree + v_xc
        potential = 0.7 * potential + 0.3 * updated
    raise AssertionError("atomic self-consistency not reached")


atoms = {"Ge": (32, {0: [2] * 4, 1: [6, 6, 2], 2: [10]}),
         "Pb": (82, {0: [2] * 6, 1: [6] * 4 + [2], 2: [10] * 3, 3: [14]})}
separation, s_level, p_level = {}, {}, {}
for name, (charge, shells) in atoms.items():
    for rel in (False, True):
        s_energy, p_energies = lda_atom(charge, shells, rel)
        p_mean = p_energies @ [1 / 3, 2 / 3] if rel else p_energies[0]
        s_level[name, rel], p_level[name, rel] = s_energy, p_mean
        separation[name, rel] = p_mean - s_energy
        if name == "Pb" and rel:
            p_splitting = p_energies[1] - p_energies[0]
widening = {a: separation[a, True] - separation[a, False] for a in atoms}
assert widening["Pb"] > 3 * abs(widening["Ge"])
s_drop = s_level["Pb", False] - s_level["Pb", True]
p_change = p_level["Pb", True] - p_level["Pb", False]
assert s_drop > abs(p_change)

# ---------- tight-binding bands ----------
SS, SP, PPS, PPP = -1.3, 1.4, 2.2, -0.6
COORDINATION = {"dia": 4, "fcc": 12}
BASIS_ATOMS = {"dia": 2, "fcc": 1}
vectors = {"dia": np.array([[1, 1, 1], [1, -1, -1],
                            [-1, 1, -1], [-1, -1, 1]]) / 4}
vectors["fcc"] = np.array([[a, b, c] for a in (-1, 0, 1) for b in (-1, 0, 1)
                           for c in (-1, 0, 1)
                           if abs(a) + abs(b) + abs(c) == 2]) / 2


def hopping_matrix(structure, kpoints):
    total = np.zeros((len(kpoints), 4, 4), complex)
    for vec in vectors[structure]:
        u = vec / np.linalg.norm(vec)
        pair = np.zeros((4, 4))
        pair[0, 0] = SS
        pair[0, 1:], pair[1:, 0] = SP * u, -SP * u
        pair[1:, 1:] = (PPS - PPP) * np.outer(u, u) + PPP * np.eye(3)
        total += np.exp(1j * kpoints @ vec)[:, None, None] * pair
    if structure == "fcc":
        return total
    h = np.zeros((len(kpoints), 8, 8), complex)
    h[:, :4, 4:] = total
    h[:, 4:, :4] = total.conj().transpose(0, 2, 1)
    return h


def k_mesh(n):
    primitive = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
    full = (np.arange(n) + 0.5) / n
    grid = np.meshgrid(full[:n // 2], full, full, indexing="ij")
    u = np.stack(grid, axis=-1).reshape(-1, 3)
    return 2 * np.pi * u @ np.linalg.inv(primitive).T


def band_state(structure, hopping, x):
    """Band energy f and promotion n per atom, on-site s = -x and p = 0."""
    cells, number = len(hopping), BASIS_ATOMS[structure]
    h = hopping.copy()
    s_index = [0, 4][:number]
    for i in s_index:
        h[:, i, i] -= x
    e, c = np.linalg.eigh(h)
    s_weight = (np.abs(c[:, s_index, :]) ** 2).sum(axis=1).ravel()
    filled = np.argsort(e.ravel(), kind="stable")[:2 * number * cells]
    energy = 2 * e.ravel()[filled].sum() / (cells * number) + 2 * x
    promoted = 2 - 2 * s_weight[filled].sum() / (cells * number)
    return energy, promoted


# zone-centre levels of diamond and fcc against closed forms
origin = np.zeros((1, 3))
p_sum = PPS + 2 * PPP
closed = np.sort([4 * SS, -4 * SS] + [4 * p_sum / 3] * 3 + [-4 * p_sum / 3] * 3)
assert np.allclose(np.linalg.eigvalsh(hopping_matrix("dia", origin))[0], closed)
closed = np.sort([12 * SS] + [4 * p_sum] * 3)
assert np.allclose(np.linalg.eigvalsh(hopping_matrix("fcc", origin))[0], closed)

x_grid = np.arange(0.0, 33.0)
band, promotion, hop = {}, {}, {}
mesh_error = {}
for structure, n in (("dia", 16), ("fcc", 24)):
    hop[structure] = hopping_matrix(structure, k_mesh(n))
    table = np.array([band_state(structure, hop[structure], x) for x in x_grid])
    band[structure] = CubicSpline(x_grid, table[:, 0])
    promotion[structure] = CubicSpline(x_grid, table[:, 1])
    x_check = 8.0 if structure == "dia" else 13.0
    coarse = hopping_matrix(structure, k_mesh(n - 4))
    mesh_error[structure] = abs(band_state(structure, coarse, x_check)[0]
                                - band[structure](x_check))
    assert mesh_error[structure] < 0.03
    upper = band_state(structure, hop[structure], x_check + 0.1)[0]
    lower = band_state(structure, hop[structure], x_check - 0.1)[0]
    n_direct = band_state(structure, hop[structure], x_check)[1]
    assert abs((upper - lower) / 0.2 - n_direct) < 5e-3

# bond-orbital determinant: an upper bound to the diamond band energy
hybrid = (SS - 2 * np.sqrt(3) * SP - 3 * PPS) / 4
assert np.all(band["dia"](x_grid) <= x_grid - 4 * abs(hybrid) + 1e-9)

# ---------- relaxed structures ----------
D_NR, D_REL = separation["Pb", False], separation["Pb", True]
D0 = 6.6                               # fcc neighbour distance, bohr
LIMITS = {"dia": (3.5, 9.0), "fcc": (4.5, 9.5)}
assert D_REL * LIMITS["fcc"][1] ** 2 < x_grid[-1]


def strength(exponent):
    x = D_REL * D0 ** 2
    e_band = band["fcc"](x) / D0 ** 2
    return (D_REL * promotion["fcc"](x) - e_band) / (3 * exponent)


def repulsion(structure, d, exponent):
    return (COORDINATION[structure] / 2 * strength(exponent)
            * (D0 / d) ** exponent)


def relax(structure, sep, exponent):
    def energy(d):
        return band[structure](sep * d ** 2) / d ** 2 + repulsion(
            structure, d, exponent)
    best = minimize_scalar(energy, bounds=LIMITS[structure], method="bounded",
                           options={"xatol": 1e-7})
    return float(best.fun), float(best.x)


def gap(sep, exponent):
    return relax("dia", sep, exponent)[0] - relax("fcc", sep, exponent)[0]


P_EX = 4.6
assert abs(relax("fcc", D_REL, P_EX)[1] - D0) < 0.03
gap_zero = gap(0.0, P_EX)
assert gap_zero < 0                    # no s-p separation: diamond wins

# energy shift from promotion numbers against the direct energy difference
nodes, node_weights = np.polynomial.legendre.leggauss(8)
integral = 0.0
for node, w in zip(nodes, node_weights):
    sep = 0.5 * (D_NR + D_REL) + 0.5 * (D_REL - D_NR) * node
    n_relaxed = {}
    for structure in ("dia", "fcc"):
        d = relax(structure, sep, P_EX)[1]
        n_relaxed[structure] = float(promotion[structure](sep * d ** 2))
    assert n_relaxed["dia"] > n_relaxed["fcc"]
    integral += 0.5 * (D_REL - D_NR) * w * (n_relaxed["dia"] - n_relaxed["fcc"])
shift = gap(D_REL, P_EX) - gap(D_NR, P_EX)
assert shift > 0 and abs(integral / shift - 1) < 0.03

tie_nr = brentq(lambda p: gap(D_NR, p), 3.5, 6.5, xtol=1e-6)
tie_rel = brentq(lambda p: gap(D_REL, p), 3.5, 6.5, xtol=1e-6)
assert tie_rel < tie_nr
for sep, tie in ((D_NR, tie_nr), (D_REL, tie_rel)):
    assert gap(sep, tie - 0.3) < 0 < gap(sep, tie + 0.3)

# ---------- output ----------
print("LDA atoms, energies in hartree")
for name in atoms:
    for rel in (False, True):
        label = "Dirac" if rel else "Schroedinger"
        print(f"{name} {label}: e_s {s_level[name, rel]:.4f}, mean e_p "
              f"{p_level[name, rel]:.4f}, D {separation[name, rel]:.4f}")
    print(f"{name} relativistic widening of D: {widening[name]:.4f} hartree = "
          f"{widening[name] * HARTREE_EV:.2f} eV")
print(f"Pb lowering of 6s: {s_drop:.4f}, change of mean 6p: {p_change:.4f} hartree")
print(f"Pb 6p spin-orbit splitting: {p_splitting:.4f} hartree")
print(f"hopping coefficients ss, sp, pp-sigma, pp-pi: {SS}, {SP}, {PPS}, {PPP}")
print(f"sp3 hybrid coefficient V_h: {hybrid:.4f} (times 1/d^2 hartree)")
print(f"k-mesh change of f: dia {mesh_error['dia']:.4f}, "
      f"fcc {mesh_error['fcc']:.4f} (units of t)")
print(f"fcc calibration distance: {D0} bohr")
print(f"repulsion exponent p: {P_EX}, S: {strength(P_EX):.5f} hartree")
for label, sep in (("nonrel", D_NR), ("rel", D_REL)):
    for structure in ("dia", "fcc"):
        total, d = relax(structure, sep, P_EX)
        n_now = float(promotion[structure](sep * d ** 2))
        e_band = float(band[structure](sep * d ** 2)) / d ** 2
        print(f"{label} {structure}: d {d:.3f} bohr, promoted electrons {n_now:.3f}")
        print(f"  hartree/atom: promotion {n_now * sep:.4f}, hopping "
              f"{e_band - n_now * sep:.4f}, repulsion "
              f"{repulsion(structure, d, P_EX):.4f}, total {total:.4f}")
        if structure == "dia":
            print(f"  pure sp3 estimate: cost {sep:.4f}, bond gain "
                  f"{4 * abs(hybrid) / d ** 2:.4f} hartree/atom")
print(f"E_dia - E_fcc at D = 0, p = {P_EX}: {gap_zero:.4f} hartree/atom")
print("E_dia - E_fcc in millihartree/atom (negative: diamond)")
for exponent in (4.2, 4.4, 4.6, 4.8, 5.0):
    print(f"  p {exponent}: nonrel {1000 * gap(D_NR, exponent):.2f}, "
          f"rel {1000 * gap(D_REL, exponent):.2f}")
print(f"relativistic shift, direct, p = {P_EX}: {1000 * shift:.3f} millihartree/atom"
      f" = {shift * HARTREE_EV:.3f} eV/atom")
print(f"relativistic shift, promotion integral: {1000 * integral:.3f} "
      "millihartree/atom")
print(f"tie exponent: nonrel {tie_nr:.3f}, rel {tie_rel:.3f}")
print("done: every assertion held")
```

Output:

```
LDA atoms, energies in hartree
Ge Schroedinger: e_s -0.4265, mean e_p -0.1499, D 0.2766
Ge Dirac: e_s -0.4389, mean e_p -0.1487, D 0.2902
Ge relativistic widening of D: 0.0136 hartree = 0.37 eV
Pb Schroedinger: e_s -0.3572, mean e_p -0.1418, D 0.2153
Pb Dirac: e_s -0.4507, mean e_p -0.1402, D 0.3105
Pb relativistic widening of D: 0.0952 hartree = 2.59 eV
Pb lowering of 6s: 0.0936, change of mean 6p: 0.0016 hartree
Pb 6p spin-orbit splitting: 0.0554 hartree
hopping coefficients ss, sp, pp-sigma, pp-pi: -1.3, 1.4, 2.2, -0.6
sp3 hybrid coefficient V_h: -3.1874 (times 1/d^2 hartree)
k-mesh change of f: dia 0.0000, fcc 0.0004 (units of t)
fcc calibration distance: 6.6 bohr
repulsion exponent p: 4.6, S: 0.02266 hartree
nonrel dia: d 4.537 bohr, promoted electrons 0.553
  hartree/atom: promotion 0.1190, hopping -0.5844, repulsion 0.2541, total -0.2113
  pure sp3 estimate: cost 0.2153, bond gain 0.6194 hartree/atom
nonrel fcc: d 6.490 bohr, promoted electrons 0.108
  hartree/atom: promotion 0.0232, hopping -0.3379, repulsion 0.1469, total -0.1678
rel dia: d 4.749 bohr, promoted electrons 0.315
  hartree/atom: promotion 0.0978, hopping -0.4737, repulsion 0.2060, total -0.1699
  pure sp3 estimate: cost 0.3105, bond gain 0.5654 hartree/atom
rel fcc: d 6.600 bohr, promoted electrons 0.051
  hartree/atom: promotion 0.0160, hopping -0.3126, repulsion 0.1359, total -0.1607
E_dia - E_fcc at D = 0, p = 4.6: -0.0984 hartree/atom
E_dia - E_fcc in millihartree/atom (negative: diamond)
  p 4.2: nonrel -77.89, rel -35.89
  p 4.4: nonrel -58.83, rel -20.93
  p 4.6: nonrel -43.46, rel -9.18
  p 4.8: nonrel -30.79, rel 0.36
  p 5.0: nonrel -20.14, rel 8.31
relativistic shift, direct, p = 4.6: 34.281 millihartree/atom = 0.933 eV/atom
relativistic shift, promotion integral: 34.286 millihartree/atom
tie exponent: nonrel 5.490, rel 4.792
done: every assertion held
```
